\section*{Langevin rate coefficient for polarisation capture}

\subsection*{Statement}

An ion of charge $e$ and a neutral of polarisability volume $a$, with reduced mass $\mu$, are captured with the rate coefficient
\begin{equation}
K=\sqrt{\frac{\pi a e^{2}}{\varepsilon_0\mu}} ,
\label{eq:langevin}
\end{equation}
independent of the collision energy $E>0$. SI units are used. The polarisability is $4\pi\varepsilon_0 a$, and $E=\mu v^2/2$ is the energy of relative motion at infinite separation, where the relative speed is $v$.

The premises are classical relative motion, a point ion, a neutral that responds linearly and isotropically and follows the ion's field without delay, and no interaction besides that between the ion and the induced point dipole. Capture means that the separation $r$ falls to zero.

\subsection*{Smallest model}

The neutral is a pair of charges $+q$ and $-q$ joined by one isotropic spring of constant $k$ and zero rest length. The ion's field at the neutral has magnitude $F=e/(4\pi\varepsilon_0r^2)$. In the point-dipole coupling, a displacement $s$ along the field costs the energy
\begin{equation}
U(s)=\tfrac12 ks^2-qFs .
\end{equation}
The spring sits at its minimum for each $r$, and its kinetic energy is set to zero. For this model
\begin{equation}
a=\frac{q^2}{4\pi\varepsilon_0k},\qquad
K=\frac{qe}{2\varepsilon_0\sqrt{k\mu}} .
\label{eq:model}
\end{equation}

\subsection*{Proof}

\textbf{Potential.} The condition $dU/ds=0$ gives $s=qF/k$. The induced dipole is $qs=(q^2/k)F$, which identifies $4\pi\varepsilon_0a=q^2/k$. The energy at the minimum is
\begin{equation}
V(r)=-\frac{q^2F^2}{2k}=-\frac{ae^2}{8\pi\varepsilon_0r^4} .
\label{eq:potential}
\end{equation}

\textbf{Radial motion.} The potential is central, so the angular momentum $\mu vb$ is conserved, where $b$ is the impact parameter. The centrifugal energy is $Eb^2/r^2$, and energy conservation reads
\begin{equation}
\tfrac12\mu\dot r^2=E\,P(u),\qquad
P(u)=1-b^2u+\tfrac14b_c^4u^2,\qquad u=\frac1{r^2},
\end{equation}
with
\begin{equation}
b_c^4=\frac{ae^2}{2\pi\varepsilon_0E} .
\label{eq:bc}
\end{equation}

\textbf{Capture condition.} The minimum of the quadratic $P$ lies at $u=2b^2/b_c^4$ and equals $1-b^4/b_c^4$.

For $b<b_c$ this minimum is positive. An approaching pair never turns back, and from a separation $r_0$ it reaches $r=0$ within the time $r_0/\bigl(v\sqrt{1-b^4/b_c^4}\bigr)$.

For $b>b_c$ the approaching pair meets the smaller root of $P$,
\begin{equation}
u_-=\frac{2\left(b^2-\sqrt{b^4-b_c^4}\right)}{b_c^4},
\end{equation}
and turns back at $r=u_-^{-1/2}$. The single value $b=b_c$ contributes no area.

\textbf{Rate coefficient.} The capture cross-section is therefore
\begin{equation}
\sigma=\pi b_c^2=\sqrt{\frac{\pi ae^2}{2\varepsilon_0E}} .
\end{equation}
Multiplication by $v=\sqrt{2E/\mu}$ cancels $E$ and gives equation~(\ref{eq:langevin}). Inserting $a$ from the spring gives equation~(\ref{eq:model}). Since $\sigma v$ has the same value at every speed, its average over any normalised distribution of relative speeds is also $K$.

\subsection*{Numbers for an Ar$^+$ and H$_2$ model}

The masses are 39.95 amu for Ar$^+$ and 2.016 amu for H$_2$, so $\mu=1.919$ amu. The neutral is represented by an assumed spring charge $q=1\,e$ and an assumed spring constant $k=18$ eV/\AA$^2$. These give $a=0.800$ \AA$^3$. The results below belong to this model.

\begin{center}
\begin{tabular}{lll}
Quantity & Lower energy & Higher energy\\ \hline
$E$ (eV) & 0.03 & 0.3\\
$b_c$ (nm) & 0.526 & 0.296\\
$\sigma$ (nm$^2$) & 0.871 & 0.275\\
$v$ (m/s) & 1740 & 5490\\
$\sigma v$ (cm$^3$/s) & 1.51 × 10⁻⁹ & 1.51 × 10⁻⁹
\end{tabular}
\end{center}

The cross-section falls as $E^{-1/2}$ while the speed rises as $E^{1/2}$, so the last row is constant.

In a diluted deposition plasma with a given uniform H$_2$ density of 2 × 10¹³ cm$^{-3}$, let each capture count as a reaction. The loss frequency per Ar$^+$ ion is then $n_{\mathrm{H_2}}K=3.02 \times 10^{4}$ s$^{-1}$, and the mean time to reaction by this channel is 33.1 $\mu$s.

\subsection*{Comparison with the general statement}

The closed form~(\ref{eq:model}) gives 1.51 × 10⁻⁹ cm$^3$/s, and the general formula~(\ref{eq:langevin}), evaluated with the model's $a$, gives 1.51 × 10⁻⁹ cm$^3$/s. They agree because $q$ and $k$ enter the motion through $q^2/k=4\pi\varepsilon_0a$ alone. Doubling $q$ and quadrupling $k$ changes the spring but leaves $a$, each trajectory $r(t)$ and $K$ unchanged.

The same proof covers any neutral that meets the stated premises. Its induced dipole is $4\pi\varepsilon_0aF$, so its interaction energy is $-2\pi\varepsilon_0aF^2$, which is equation~(\ref{eq:potential}). From that point the derivation uses no property of the spring.